Casimir–Polder potential above a metal: dropping the local response

1. Premises and conventions

SI units are used. A metal fills z < 0, vacuum fills z > 0, and an atom rests at r = (0, 0, L). Fields vary as e^(−iωt). At imaginary frequency ω = iξ, with ξ > 0, they vary as e^(ξt). The potential U(L) is the shift of the ground-state energy, counted from its value at L → ∞.

P1. The atom is a point electric dipole d with an isotropic ground state and no overlap with the metal. The coupling −d·E(r) is taken to second order.

P2. The atom is in its ground state, and so is the system of field and metal: the temperature is zero.

P3. The metal responds linearly and is non-magnetic. It is invariant under translations along the surface, rotations about the normal and reflections in planes that contain the normal.

P4. The response is local: P = ε₀(ε − 1)E at each point of the metal, with one function ε(ω) up to z = 0.

P1–P3 are kept throughout. P4 is the assumption to be dropped. Below, U₀ is the potential under P4, U the potential without it, and U₁ the first-order term of U − U₀.

2. The potential from P1–P3

Let n label the excited states of the atom, with excitation energies ħω_n and matrix elements d_n = ⟨n|d|0⟩. Let λ label the excited states of field and metal together, with energies ħω_λ and matrix elements E_λ = ⟨λ|E(r)|0⟩. Isotropy turns the sum of |d_n·E_λ|² over an atomic level into the sum of |d_n|²|E_λ|²/3. The second-order shift is

ΔE = −(1/3ħ) Σ_(n,λ) |d_n|² |E_λ|²/(ω_n + ω_λ).

The two sums separate through the identity

1/(ω_n + ω_λ) = (2/π) ∫₀^∞ dξ ω_n ω_λ/[(ω_n² + ξ²)(ω_λ² + ξ²)].

By Kubo's linear-response formula, each sum is then a response function at imaginary frequency:

α(iξ) = (2/3ħ) Σ_n ω_n |d_n|²/(ω_n² + ξ²),   (1)

tr χ(iξ) = (2/ħ) Σ_λ ω_λ |E_λ|²/(ω_λ² + ξ²).

Here α is the polarisability of the atom, and the tensor χ gives the field at r per unit dipole at r. By (1), α is positive and falls with ξ. The shift becomes

ΔE = −(ħ/2π) ∫₀^∞ dξ α(iξ) tr χ(iξ).

Define the Green tensor by the field of a dipole at r′: E(r) = μ₀ω² G(r, r′, ω)·d. Then χ(iξ) = −μ₀ξ² G(r, r, iξ). Split G into its free-space part and the scattering part G_sc. The free-space part does not depend on L and drops out of U:

U = (ħμ₀/2π) ∫₀^∞ dξ ξ² α(iξ) tr G_sc(r, r, iξ).   (2)

In Weyl's plane-wave expansion the free Green tensor is an integral over lateral wave vectors k, with measure d²k/(8π²κ). Each wave falls off from the source as e^(−κ|z − L|), where

κ² = k² + ξ²/c².

By P3, reflection conserves k and does not mix s and p waves. Take k along x. Let r_s be the ratio of reflected to incident E_y at z = 0 for the s wave, and r_p the same ratio of H_y for the p wave. A wave returns to the atom with the factor r_s e^(−2κL) or r_p e^(−2κL).

The trace contains the scalar product of the incident and reflected polarisation vectors. For the s wave it is 1. For the p wave the vectors are (c/ξ)(−κ, 0, ik) and (c/ξ)(κ, 0, ik), and the product is −(κ² + k²)c²/ξ² = 1 − 2κ²c²/ξ². With d²k/κ = 2π dκ,

tr G_sc = (1/4π) ∫_(ξ/c)^∞ dκ e^(−2κL) [r_s + (1 − 2κ²c²/ξ²) r_p].

Insert this in (2):

U = (ħμ₀/8π²) ∫₀^∞ dξ ξ² α(iξ) ∫_(ξ/c)^∞ dκ e^(−2κL) [r_s + (1 − 2κ²c²/ξ²) r_p].   (3)

P4 has not been used. Equations (2) and (3) therefore survive its removal, and the change is confined to r_s and r_p.

3. Where P4 enters

Under P4 the field in the metal is transverse, ∇·E = 0. It decays into the metal as e^(κ_m z), with

κ_m² = k² + εξ²/c²,   ε = ε(iξ).

The common factor e^(ikx) is suppressed from here on.

For the s wave, E_y = e^(κz) + r_s e^(−κz) in vacuum. Continuity of E_y and of ∂E_y/∂z gives κ(1 − r_s) = κ_m(1 + r_s), so

r_s = (κ − κ_m)/(κ + κ_m).   (4)

For the p wave, H_y = e^(κz) + r_p e^(−κz) in vacuum and H_y = a e^(κ_m z) in the metal. Ampère's law, ∇×H = ξε₀εE, gives

ξε₀E_x = −(1/ε) ∂H_y/∂z,   ξε₀E_z = ikH_y/ε,   (5)

with ε = 1 on the vacuum side. Continuity of H_y and E_x requires 1 + r_p = a and κ(1 − r_p) = κ_m a/ε. The local coefficient is

r_p⁰ = (1 − σ)/(1 + σ),   σ = κ_m/(εκ).   (6)

By (5), the polarisation just inside the surface has the normal component P_z = (1 − 1/ε) ika/ξ. Just outside, P_z is zero. The jump is a sheet of charge at z = 0. Thus P4 places the whole charge induced by the p wave in a layer of zero thickness. The s wave has no normal component and induces no charge.

4. A metal with a nonlocal response

Replace P4 by the following premise.

P4′. The conduction electrons form a frictionless charged fluid on a fixed, unpolarisable positive background. Their equilibrium density n₀ is uniform up to z = 0, and they cannot cross that plane. A density change δn changes the pressure by mβ²δn, where m is the electron mass and β is a speed.

Let X be the displacement of the fluid and −e the electron charge. Then δn = −n₀∇·X and P = −en₀X. The linearised equation of motion is

m ∂²X/∂t² = −eE + mβ² ∇(∇·X).

Multiply by −en₀/m, put ω_p² = n₀e²/(ε₀m) and go to imaginary frequency:

ξ²P − β² ∇(∇·P) = ε₀ω_p² E.   (7)

The quantities ω_p and β are the assumed parameters of this model metal. The gradient term makes the response nonlocal, and β = 0 restores P4. Together with Maxwell's equations, (7) has two kinds of solution.

Transverse waves have ∇·P = 0. The gradient term vanishes, and these are the waves of Section 3 with

ε = 1 + ω_p²/ξ²,   κ_m² = κ² + ω_p²/c².   (8)

Longitudinal waves have ∇×E = 0. Faraday's law gives H = 0, and Ampère's law then gives P = −ε₀E. Equation (7) becomes β²∇²P = (ξ² + ω_p²)P. The solution that decays into the metal varies as e^(qz), with

q² = k² + 1/ℓ²,   ℓ(ξ) = β/√(ξ² + ω_p²).   (9)

The longitudinal wave carries the charge density −∇·P ∝ e^(qz). The sheet of Section 3 has become a layer whose centroid lies at the depth 1/q. The length ℓ is largest at ξ = 0, where it is the static screening length

ℓ₀ = β/ω_p.

By (8) and (9), ℓ = ℓ₀ √(1 − 1/ε).

5. Reflection coefficients under P4′

The s wave has ∇·P = 0 and P_z = 0. It satisfies (7) and the condition at the wall as it stands, so (4) is unchanged.

For the p wave, add to the transverse field in the metal the longitudinal field

ξε₀E = ∇(ib e^(ikx + qz)).

At z = 0 its x and z components are −kb and iqb. There are now three amplitudes, r_p, a and b, and three conditions at z = 0.

H_y is continuous: 1 + r_p = a.

E_x is continuous: κ(1 − r_p) = κ_m a/ε + kb.

No electrons cross the wall, so P_z = 0: (1 − 1/ε) ka − qb = 0.

The third condition fixes b. Insert b and a in the second and divide by κ:

1 − r_p = (σ + τ)(1 + r_p),   τ = (1 − 1/ε) k²/(κq).

Hence

r_p = (1 − σ − τ)/(1 + σ + τ).   (10)

For β → 0, q → ∞ and τ → 0, and (10) returns to (6). Subtracting (6) from (10) gives

r_p − r_p⁰ = −2τ/[(1 + σ)(1 + σ + τ)].   (11)

Since σ and τ are positive, the pressure term lowers r_p at every ξ > 0 and k > 0.

In the static limit, ξ → 0 at fixed k, one has σ → 0 and τ → k/q. Then r_p = (q − k)/(q + k), with q² = k² + 1/ℓ₀². To first order in kℓ₀ this is 1 − 2kℓ₀. An ideal mirror at z = −ℓ₀ lengthens the return path by 2ℓ₀ and has r_p = e^(−2kℓ₀), which agrees to that order. For static fields the image plane therefore lies a distance ℓ₀ inside the metal.

6. The first correction

The factor e^(−2κL) in (3) weights wave numbers of order 1/L. The expansion parameter kℓ is thus of order ℓ₀/L. By (9), qℓ = √(1 + k²ℓ²), so to first order 1/q = ℓ. The first-order parts of τ and of (11) are

τ₁ = (1 − 1/ε) k²ℓ/κ,   r₁ = −2τ₁/(1 + σ)².   (12)

Introduce the variables

v = 2κL,   u = ξ/(cκ).

The domain of (3) becomes v > 0, 0 < u < 1, and

ξ = cuv/(2L),   k² = κ²(1 − u²),   dξ dκ = cκ du dκ.

Write α₀ = α(0) and A = α(iξ)/α₀, and use μ₀c² = 1/ε₀. Equation (3) reads

U = −(C₄/L⁴) (1/12) ∫₀^∞ dv v³e^(−v) ∫₀¹ du A [(2 − u²) r_p − u² r_s],   (13)

C₄ = 3ħcα₀/(32π²ε₀).

With the local coefficients this gives

U₀ = −C₄ f/L⁴,

f = (1/12) ∫₀^∞ dv v³e^(−v) ∫₀¹ du A [(2 − u²) r_p⁰ − u² r_s].   (14)

In the new variables

σ² = (1 − u²)/ε² + u²/ε.   (15)

Since ε > 1, σ is less than 1 and r_p⁰ is positive. Since κ_m > κ, r_s is negative. Hence f > 0 and U₀ < 0.

Insert ℓ = ℓ₀ √(1 − 1/ε) and κ = v/(2L) in (12):

r₁ = −(ℓ₀/L) v (1 − u²) B,   B = (1 − 1/ε)^(3/2)/(1 + σ)².

Equation (13) is linear in r_p, so the first correction follows on putting r₁ in place of r_p and omitting the r_s term:

U₁ = C₄ℓ₀ g/L⁵,

g = (1/12) ∫₀^∞ dv v⁴e^(−v) ∫₀¹ du A B (2 − u²)(1 − u²).   (16)

The potential to first order is

U₀ + U₁ = U₀ (1 − ηℓ₀/L),   η = g/f.   (17)

Three consequences follow. First, the integrand of g is positive, so U₁ > 0: the correction makes the potential shallower. Second, f and g do not contain β, so U₁ is linear in β, although (7) contains β². The odd power comes from the thickness ℓ of the charge layer. Third, α₀ cancels from U₁/|U₀|. The atom enters this ratio through the shape A of its polarisability.

7. A bound on the remainder

Let ρ be the ratio of the full change (11) to its first-order part (12). With τ = τ₁/(qℓ),

ρ = (r_p − r_p⁰)/r₁ = 1/[√(1 + k²ℓ²) + τ₁/(1 + σ)].

The denominator is at least 1, so ρ ≤ 1. Also τ₁/(1 + σ) ≤ kℓ, because k ≤ κ. Therefore

ρ ≥ 1/[√(1 + k²ℓ²) + kℓ] = √(1 + k²ℓ²) − kℓ ≥ 1 − κℓ₀.

The last step uses kℓ ≤ κℓ₀, and κℓ₀ = vℓ₀/(2L).

The full difference U − U₀ is the expression (16) with the extra factor ρ under the integrals. It follows that

[1 − ⟨v⟩ℓ₀/(2L)] U₁ ≤ U − U₀ ≤ U₁,

where ⟨v⟩ is the mean of v weighted with the integrand of g.

At fixed u, ξ grows with v. Then A falls, 1/ε grows, σ grows by (15), and so B falls. The weight v⁴e^(−v) alone has the mean 5. By Chebyshev's integral inequality, multiplying a weight by a decreasing function cannot raise the mean. Hence ⟨v⟩ ≤ 5, and

[1 − 5ℓ₀/(2L)] U₁ ≤ U − U₀ ≤ U₁.   (18)

At every distance, U₁ overestimates the change by at most the fraction 5ℓ₀/(2L) of itself.

8. Two limits

Near zone. Let c → ∞ at fixed L, ω_p and β. Then κ = κ_m = k and σ = 1/ε, and (3) reduces to

U = −(ħ/4π²ε₀) ∫₀^∞ dξ α(iξ) ∫₀^∞ dk k² e^(−2kL) r_p.

Equations (6) and (12) become

r_p⁰ = (ε − 1)/(ε + 1),   r₁ = −2kℓ r_p⁰ ε/(ε + 1).

The k integrals are ∫₀^∞ dk k²e^(−2kL) = 1/(4L³) and ∫₀^∞ dk k³e^(−2kL) = 3/(8L⁴). They give

U₀ = −C₃/L³,   C₃ = (ħ/16π²ε₀) ∫₀^∞ dξ α r_p⁰,   (19)

U₁ = 3C₃ℓ_near/L⁴,

ℓ_near = [∫₀^∞ dξ α r_p⁰ ℓ ε/(ε + 1)] / [∫₀^∞ dξ α r_p⁰].   (20)

So η = 3ℓ_near/ℓ₀ in this zone. To first order U = −C₃/(L + ℓ_near)³: the surface acts as if it had receded by ℓ_near. This length is a weighted mean of ℓε/(ε + 1), so 0 < ℓ_near < ℓ₀ and η < 3. The magnitude of the force −dU/dL is reduced by the fraction 4ℓ_near/L.

Far zone. Let L → ∞ at fixed u and v. Then ξ → 0, A → 1, B → 1, r_p⁰ → 1 and r_s → −1. The square bracket in (14) tends to 2, and ∫₀^∞ dv v³e^(−v) = 6, so f → 1. For g one needs

∫₀^∞ dv v⁴e^(−v) = 24,   ∫₀¹ du (2 − u²)(1 − u²) = 6/5.

Hence g → 12/5 and η → 12/5. To leading order in 1/L,

U₀ = −C₄/L⁴,   U₁/U₀ = −12ℓ₀/(5L).   (21)

To this order U₁ = (3ℓ₀/5) dU₀/dL, the change of U₀ when L is replaced by L + 3ℓ₀/5. Relative to the local metal, the surface acts as if it had receded by 3ℓ₀/5, and the magnitude of the force is reduced by the fraction 3ℓ₀/L.

This recession is less than ℓ₀, although the static image plane lies at the depth ℓ₀. Moving an ideal mirror by ℓ₀ would multiply both r_s and r_p by 1 − 2κℓ₀ and would give η = 4. The pressure term leaves the s wave alone, and it acts on the p wave with the extra factor k²/κ² = 1 − u². The weight 2 of the square bracket in (13) is thereby replaced by (2 − u²)(1 − u²), whose mean over u is 3/5 of 2.

9. Size for an alkali atom above a contact metal

A system of the kind of Rb above gold is represented here by a model. All its parameters are assumed, and the numbers below belong to the model, not to rubidium or gold.

The model atom has a single transition frequency ω₀, so that (1) becomes

α(iξ) = α₀ω₀²/(ω₀² + ξ²).

Its assumed parameters are ħω₀ = 1.6 eV and α₀/(4πε₀) = 0.05 nm³. The model metal obeys P4′, with the assumed values ħω_p = 9 eV and β = 1.0 × 10⁶ m/s.

Three lengths result:

screening length, ℓ₀ = 0.0731 nm;
field penetration depth, c/ω_p = 21.9 nm;
retardation length of the atom, c/ω₀ = 123 nm.

With ω_s = ω_p/√2, the near-zone coefficient is r_p⁰ = ω_s²/(ω_s² + ξ²). The integral in (19) is then the identity of Section 2, and

C₃ = ħα₀ω₀ω_s/[32πε₀(ω₀ + ω_s)] = 0.00799 eV nm³.

The far-zone coefficient is C₄ = 1.18 eV nm⁴. Equation (20) gives ℓ_near = 0.0675 nm, so the near-zone value of η is 2.77. The far-zone recession relative to the local metal is 3ℓ₀/5 = 0.0439 nm.

Numerical integration of (14) and (16) covers the distances between the two zones:

L (nm) | −U₀ (eV) | U₁ (eV) | η | U₁/(−U₀) (%)
10 | 7.78 × 10⁻⁶ | 1.59 × 10⁻⁷ | 2.80 | 2.05
30 | 2.64 × 10⁻⁷ | 1.82 × 10⁻⁹ | 2.83 | 0.690
100 | 5.37 × 10⁻⁹ | 1.08 × 10⁻¹¹ | 2.75 | 0.201
300 | 1.12 × 10⁻¹⁰ | 6.98 × 10⁻¹⁴ | 2.57 | 0.0625
1000 | 1.11 × 10⁻¹² | 1.99 × 10⁻¹⁶ | 2.45 | 0.0179
2000 | 7.19 × 10⁻¹⁴ | 6.37 × 10⁻¹⁸ | 2.42 | 0.00885

In each row η lies between 12/5 and 3. Retardation changes the power law of U₀ from L⁻³ to L⁻⁴, but the relative correction stays proportional to ℓ₀/L with a coefficient in this interval. It falls from 2.05 % at 10 nm to 0.00885 % at 2000 nm. At these two distances the limiting forms give 3ℓ_near/L = 2.02 % and 12ℓ₀/(5L) = 0.00878 %, respectively.

The bound (18) is widest at the shortest distance. At L = 10 nm, U − U₀ falls short of U₁ by at most the fraction 5ℓ₀/(2L) = 1.83 % of U₁. At L = 2000 nm the bound is 0.00914 %.

10. Range of validity

Equations (2) and (3) rest on P1–P3. The coefficient (10), the correction (16) and the bound (18) rest on P1–P3 and P4′. The sign of U₁ and the coefficient 12/5 follow from the fluid equation (7) together with the wall condition P_z = 0. By (18), the first-order form (17) gives the change of the potential to a relative accuracy of 5ℓ₀/(2L), so it applies for L ≫ ℓ₀. The numbers of Section 9 rest in addition on the single-transition polarisability and the four assumed parameters.